End-point tail from a parabolic etch-rate profile

1. Result to be derived

A film of uniform thickness covers a round wafer of radius Rw. It is etched at the rate

R(r) = R0 (1 − a r²/Rw²), 0 < a < 1.

The centre clears at time t0. The product signal S, divided by its value S0 before clearing, is

S/S0 = 1 for 0 < t < t0,
S/S0 = [(t0/t)² − (1−a)²] / [1 − (1−a)²] for t0 ≤ t ≤ t0/(1−a),
S/S0 = 0 for t > t0/(1−a).

2. Premises and conventions

P1. Geometry. r is the distance from the wafer centre, 0 ≤ r ≤ Rw. The film has the same initial thickness H at every r. Etching starts at t = 0 and removes film vertically.

P2. Rate. R(r) is the thickness removed per unit time wherever film is exposed and still present. It depends on r alone. In particular it stays the same while other parts of the wafer clear, so there is no loading effect.

P3. Pattern. A mask leaves the area fraction φ of the film open. φ is the same at all radii, with openings small compared with Rw, so that a ring of area 2πr dr contains the open area φ 2πr dr. A film without a mask has φ = 1.

P4. Product. Each unit volume of removed film yields the same amount of product. The layer below the film yields none.

P5. Detection. S is the signal after subtraction of the constant background. It is proportional to the total rate of product formation at the same instant, with the same sensitivity for all radii. Delay in the chamber and in the detector is thereby set to zero.

P4 and P5 combine into one constant K, the signal per unit rate of volume removal:

S(t) = K φ ∫ R(r) 2πr dr, taken over the radii where film remains at time t. (1)

Abbreviations:

u = r²/Rw², the fraction of the wafer area inside radius r, 0 ≤ u ≤ 1;
y = t0/t, the inverse time in units of 1/t0;
D = 1 − (1−a)² = a(2−a).

3. Clearing time at each radius

By P2 the remaining thickness in an opening at radius r falls linearly:

z(r,t) = H − R(r) t, until z = 0.

Setting z = 0 gives the local clearing time

tc(r) = H/R(r) = H / [R0 (1 − a u)].

At the centre u = 0, so

t0 = H/R0. (2)

Therefore

tc(r) = t0 / (1 − a u). (3)

Since 0 < a < 1, the denominator is positive and falls as u grows. So tc rises from centre to edge. The centre clears first, and the edge (u = 1) clears last, at

te = t0/(1−a). (4)

The tail lasts

te − t0 = a t0/(1−a). (5)

This is also the time for which the layer below the film is exposed at the centre before the edge clears.

4. Position of the clearing front

For t0 ≤ t ≤ te, film remains where tc(r) > t. By (3) this means

1 − a u < t0/t = y.

The boundary is a circle at u = uc, with

1 − a uc = y, hence uc = (1 − y)/a. (6)

Its radius is rc = Rw √[(1 − t0/t)/a].

Check of the ends:
– t = t0: y = 1, uc = 0. The front starts at the centre.
– t = te: y = 1 − a, uc = 1. The front arrives at the edge.

Film remains in the ring uc < u ≤ 1. The fraction of the original film area still covered is

f = 1 − uc = [y − (1−a)]/a. (7)

By P3 the same fraction holds for the open area, because φ does not depend on r.

5. Signal before clearing

For t < t0 film is present at all radii. Change the variable in (1) from r to u. From u = r²/Rw² follows 2r dr = Rw² du, so

2πr dr = πRw² du.

Then

S0 = K φ πRw² R0 ∫₀¹ (1 − a u) du
= K φ πRw² R0 (1 − a/2). (8)

No time appears in (8), so the signal is a plateau up to t0.

6. Signal during clearing

For t0 ≤ t ≤ te the lower limit becomes uc:

S(t) = K φ πRw² R0 ∫ (1 − a u) du, from u = uc to u = 1.

Substitute x = 1 − a u, du = −dx/a. The limits become x = 1 − a uc = y by (6), and x = 1 − a. Reversing them absorbs the minus sign:

S(t) = K φ πRw² R0 (1/a) ∫ x dx, from x = 1 − a to x = y
= K φ πRw² R0 [y² − (1−a)²]/(2a). (9)

The square has a plain origin. One power of y comes from the remaining area, the other from the mean rate on that area (section 8).

7. Normalised signal

Write (8) with the same denominator:

1 − a/2 = a(2−a)/(2a) = D/(2a).

Divide (9) by (8). The factors K, φ, πRw², R0 and 1/(2a) cancel:

S/S0 = [y² − (1−a)²]/D
= [(t0/t)² − (1−a)²] / [1 − (1−a)²]. (10)

For t > te no film remains, the integral in (1) is empty, and S = 0. This completes the three-part result.

Continuity:
– at t = t0, y = 1 and (10) gives D/D = 1;
– at t = te, y = 1 − a and (10) gives 0.

The curve joins the plateau and the zero line without a jump. Its shape depends on a and t/t0 alone. H, R0, Rw and φ enter through t0 or cancel.

8. Signal fraction and area fraction

Factor the difference of squares in (10):

y² − (1−a)² = [y − (1−a)] [y + (1−a)].

With (7) and D = a(2−a):

S/S0 = f · (y + 1 − a)/(2 − a). (11)

Meaning of the second factor: R/R0 varies linearly with u, from y at the front to 1 − a at the edge. Its mean over the remaining area is therefore (y + 1 − a)/2. Before clearing the mean over the wafer is (2 − a)/2. The ratio of the two means is the second factor in (11).

Inside the tail, 1 − a < y < 1. The second factor then lies between 2(1−a)/(2−a) and 1, so

f · 2(1−a)/(2−a) < S/S0 < f. (12)

Consequence: the signal fraction understates the fraction of area still covered. The remaining film lies where the rate is lowest.

9. Slope of the tail

Differentiate (10) at constant a and t0:

d(S/S0)/dt = −2 t0² / (D t³). (13)

The same slope follows from the motion of the front, without use of (10). By (6),

duc/dt = t0/(a t²).

The area cleared per unit time is πRw² duc/dt. Film at the front etches at the rate R0 y, so the signal lost per unit time is

−dS/dt = K φ πRw² · R0 (t0/t) · t0/(a t²).

Division by S0 = K φ πRw² R0 (2−a)/2 gives 2 t0²/[a(2−a) t³], in agreement with (13).

Slopes at the two ends of the tail:

just after t0: −2/(D t0);
just before te: −2(1−a)³/(D t0).

The slope is zero on the plateau and zero after te. So the curve has a kink at t0 and another at te. The magnitude of the second kink is (1−a)³ times that of the first.

Second derivative:

d²(S/S0)/dt² = 6 t0²/(D t⁴) > 0. (14)

The tail is convex. Between its ends it lies below the straight line that joins them.

10. Film balance

The time integral of the signal must equal K times the total volume removed. This tests the tail as a whole.

From the curve. The plateau contributes S0 t0. The tail contributes S0 times

(1/D) ∫ [t0²/t² − (1−a)²] dt, from t0 to te.

First term: t0² (1/t0 − 1/te) = t0 [1 − (1−a)] = a t0.
Second term: (1−a)² (te − t0) = (1−a)² a t0/(1−a) = a(1−a) t0.
Difference: a t0 − a(1−a) t0 = a² t0.
Divide by D = a(2−a): a t0/(2−a).

Sum of plateau and tail:

∫ S dt = S0 t0 [1 + a/(2−a)] = 2 S0 t0/(2−a). (15)

From the film. The removed volume is φ πRw² H, and H = R0 t0 by (2). So

∫ S dt = K φ πRw² R0 t0.

By (8), K φ πRw² R0 = 2 S0/(2−a). This gives 2 S0 t0/(2−a), equal to (15). The balance closes.

11. Tail in reduced time

Let τ = (t − t0)/(te − t0) run from 0 to 1 across the tail, and let w = 1 − τ. With (5),

t = t0 [1 + a τ/(1−a)] = t0 (1 − a w)/(1−a),
y = (1−a)/(1 − a w).

Insert y in (10):

y² − (1−a)² = (1−a)² [1 − (1 − a w)²]/(1 − a w)²
= (1−a)² a w (2 − a w)/(1 − a w)².

Divide by D = a(2−a):

S/S0 = (1−a)² w (2 − a w) / [(2−a)(1 − a w)²]. (16)

Expand to first order in a at fixed τ:

(1−a)² → 1 − 2a,
(2 − a w)/(2 − a) → 1 + a(1−w)/2,
(1 − a w)⁻² → 1 + 2a w.

The coefficients of a add up to −2 + (1−w)/2 + 2w = −(3/2)(1−w) = −(3/2)τ. Hence

S/S0 = (1 − τ)[1 − (3/2) a τ] + terms of order a². (17)

As a → 0 at fixed τ, the tail approaches a straight ramp. The first correction is negative for 0 < τ < 1, as the convexity in (14) requires.

12. Trigger level and remaining etch time

Let the end-point trigger fire when the falling signal reaches S/S0 = s, with 0 < s < 1. Solve (10) for t:

(t0/ts)² = (1−a)² + sD,

ts = t0 / √[(1−a)² + sD]. (18)

The positive root applies because times are positive. The etch must continue after the trigger until te if the edge is to clear. Relative to ts this extra time is

(te − ts)/ts = √[1 + sD/(1−a)²] − 1. (19)

It follows from te/ts = √[(1−a)² + sD]/(1−a).

At the trigger the thickest remaining film is at the edge, where the rate is lowest. From z = H − R t with R = R0(1−a) and H = R0 t0,

z(Rw,ts)/H = 1 − (1−a) ts/t0. (20)

The relation can be inverted for a. Put D = 1 − (1−a)² in the line above (18) and collect (1−a)²:

(t0/ts)² = s + (1−s)(1−a)²,

a = 1 − √{[(t0/ts)² − s]/(1−s)}. (21)

Thus the two times t0 and ts fix the rate non-uniformity, under P1 to P5. Setting s = 0 recovers a = 1 − t0/te, which is (4).

13. Numerical illustration: polysilicon gate film

Given for a model polysilicon gate film: centre clearing time t0 = 60 s and a = 0.05. The edge rate is then 95 % of the centre rate. Premises P1 to P5 are taken to hold.

Span of the tail.
– Edge clearing time, from (4): te = 63.16 s.
– Tail duration, from (5): 3.16 s.
– Slope just after t0, from (13): −0.342 s⁻¹ for S/S0.

State at t = 62 s, a chosen instant within the tail.
– y = t0/t = 0.9677.
– Front radius, from (6): rc/Rw = 0.803.
– Area still covered, from (7): f = 35.5 %.
– Signal, from (10): S/S0 = 34.9 %.

Trigger at the chosen level s = 0.1.
– Trigger time, from (18): ts = 62.82 s.
– Area still covered at the trigger, from (7): 10.2 %.
– Remaining film at the edge, from (20): 0.536 % of H.
– Further etch time until the edge clears: te − ts = 0.338 s, or 0.539 % of ts.